# Wavefunction singularity, energy and CI convergence in the helium s-limit: test program

```python
# Two-electron s-limit in atomic units: u(r1,r2) = r1 r2 psi, symmetric, int int u^2 = 1,
#   H = -(d1^2+d2^2)/2 - Z/r1 - Z/r2 + 1/max(r1,r2).   sig = (r1+r2)/2, x = r1-r2.
# Tested: (a) E(He) = -2.879029 hartree; (b) u contains -u(sig,sig)|x|^3/(12 sig^2);
# (c) full CI in N orbitals r^(k+1) exp(-zeta r), k<N, nu = N+1/2, has error
#   C0 nu^(-5/2)[1+O(nu^(-1/2))], C0 = J/(5 pi (2 zeta)^(5/2)), J = int u(r,r)^2 r^(-3/2) dr;
# (d) the kink-free interaction 2/(r1+r2) converges much faster in the same orbitals.
# Reference solution: basis on the half domain s = r_>, t = r_</r_>, where u is smooth for s > 0.
import numpy as np, sympy as sp
from math import gamma
from numpy.polynomial.legendre import legvander, legder, leggauss
from scipy.linalg import eigh, eigvalsh_tridiagonal, cho_factor, cho_solve
from scipy.constants import physical_constants as pc
EH = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0] * 1e10

def laguerre(n, al, x):
    # f_j = exp(-x/2) p_j, g_j = exp(-x/2) p_j', p_j orthonormal for weight x^al exp(-x)
    f = np.zeros((n, len(x)), dtype=x.dtype); g = np.zeros_like(f)
    f[0] = np.exp(-x / 2) / np.sqrt(gamma(al + 1))
    for j in range(n - 1):
        b, bn, a = np.sqrt(j * (j + al)), np.sqrt((j + 1) * (j + 1 + al)), 2 * j + al + 1 - x
        fm, gm = (f[j - 1], g[j - 1]) if j else (0.0, 0.0)
        f[j + 1] = (a * f[j] - b * fm) / bn
        g[j + 1] = (a * g[j] - f[j] - b * gm) / bn
    return f, g

def gauss_laguerre(n):
    # int_0^inf F dx = sum w F(x), exact for F = exp(-x) * polynomial of degree 2n-1
    x = eigvalsh_tridiagonal(2.0 * np.arange(n) + 1, np.arange(1.0, n))
    for _ in range(2):
        f, g = laguerre(n + 1, 0, x); x = x - f[n] / g[n]
    return x, 1 / np.sum(laguerre(n, 0, x)[0] ** 2, axis=0)

def panels(length, npan, order=24):
    xg, wg = leggauss(order); h = length / npan
    return (h * (np.arange(npan)[:, None] + (xg + 1) / 2)).ravel(), np.tile(wg * h / 2, npan)

def reference(Z, ns, nt, beta):
    def sfun(s):
        f, g = laguerre(ns, 5, 2 * beta * s); c = (2 * beta) ** 3
        return c * s**2 * f, c * (2 * s * f + s**2 * 2 * beta * (g - f / 2))
    def traw(t):
        P = legvander(2 * t - 1, nt - 1)
        dP = 2 * legvander(2 * t - 1, nt - 2) @ legder(np.eye(nt))
        return t[:, None] * P, P + t[:, None] * dP
    x, w = gauss_laguerre(ns + 4); s, ws = x / (2 * beta), w / (2 * beta)
    t, wt = leggauss(nt + 4); t, wt = (t + 1) / 2, wt / 2
    S, dS = sfun(s); T, dT = traw(t)
    X = np.linalg.inv(np.linalg.cholesky(T.T @ (wt[:, None] * T))).T
    T, dT = (T @ X).T, (dT @ X).T
    q = lambda a, wgt, b: (a * wgt) @ b.T
    assert np.allclose(q(S, ws * s, S), np.eye(ns), atol=1e-10)
    assert np.allclose(q(T, wt, T), np.eye(nt), atol=1e-10)
    cross = np.kron(q(dS, ws, S), q(T, wt * t, dT))
    kin = 0.5 * (np.kron(q(S, ws / s, S), q(dT, wt * (1 + t * t), dT))
                 + np.kron(q(dS, ws * s, dS), np.eye(nt)) - cross - cross.T)
    H = kin - np.kron(q(S, ws, S), Z * q(T, wt / t, T) + (Z - 1) * np.eye(nt))
    fac = cho_factor(H + Z * Z * np.eye(ns * nt)); c = np.zeros(ns * nt); c[0] = 1
    for _ in range(90):
        c = cho_solve(fac, c); c /= np.linalg.norm(c)
    C = c.reshape(ns, nt)
    u = lambda rg, rl: np.einsum('np,nm,pm->p', sfun(rg)[0], C, traw(rl / rg)[0] @ X) / np.sqrt(2)
    return c @ H @ c, c @ kin @ c, u

# product-basis integrals: pair densities expanded exactly in l_j(z) = exp(-z/2) L_j(z)
NMAX = 128; n = 2 * NMAX + 1
z, wz = gauss_laguerre(n); A = laguerre(n, 0, z)[0] * wz
zmax = 4 * n + 40 * n ** (1 / 3)
y, wy = panels(np.sqrt(zmax), 100); zz = y * y
ell = laguerre(n, 0, zz)[0]; cum = np.zeros_like(ell); cum[0] = -2 * np.expm1(-zz / 2)
for j in range(1, n):
    cum[j] = -cum[j - 1] - 2 * (ell[j] - ell[j - 1])
total = 2.0 * (-1.0) ** np.arange(n)
W_kink = A.T @ ((cum / zz * (2 * y * wy)) @ (cum / zz).T + np.outer(total, total) / zmax) @ A
jk = np.add.outer(np.arange(n), np.arange(n))
W_smooth = A.T @ np.where(jk % 2 == 0, 4.0 / (jk + 1), 0.0) @ A
chi = (z / 2) * laguerre(NMAX, 2, z / 2)[0]
x1, w1 = gauss_laguerre(NMAX + 2); f1, g1 = laguerre(NMAX, 2, x1)
d1 = f1 + x1 * (g1 - f1 / 2)
grad2, invx = (d1 * w1) @ d1.T, (f1 * (w1 * x1)) @ f1.T

def ci(Z, zeta, N, W):
    h = 2 * zeta**2 * grad2[:N, :N] - 2 * zeta * Z * invx[:N, :N]; X = chi[:N]
    eps, U = eigh(h); D = eps[:, None] + eps[None, :] - 2 * eps[0] + Z / 2
    def act(v):
        C = v.reshape(N, N)
        return (h @ C + C @ h + zeta * (X @ (W * (X.T @ C @ X)) @ X.T)).ravel()
    v = np.outer(U[:, 0], U[:, 0]).ravel(); B, HB = [], []
    for _ in range(70):
        for _ in range(2):
            for b in B:
                v = v - (b @ v) * b
            v = v / np.linalg.norm(v)
        B.append(v); HB.append(act(v)); Bm, Hm = np.array(B), np.array(HB)
        G = Bm @ Hm.T; yv = eigh((G + G.T) / 2)[1][:, 0]
        c, Hc = yv @ Bm, yv @ Hm; r = Hc - (c @ Hc) * c
        v = (U @ ((U.T @ r.reshape(N, N) @ U) / D) @ U.T).ravel()
        if r @ v < 1e-16:
            return (c @ act(c)) / (c @ c)
    raise AssertionError('Davidson not converged')

print(f'hartree = {EH:.6f} eV, bohr = {A0:.6f} A')
# angular average of 1/r12
mu, wm = leggauss(60)
for ra, rb in [(0.7, 1.3), (2.0, 0.5)]:
    assert abs(0.5 * np.sum(wm / np.sqrt(ra**2 + rb**2 - 2 * ra * rb * mu)) - 1 / max(ra, rb)) < 1e-12
# exact first-order repulsion term at the triple coalescence
a, b, sg, xs = sp.symbols('a b sg xs', positive=True)
psi1 = a / 2 + b**2 / (6 * a)
assert sp.simplify(sum(sp.diff(r**2 * sp.diff(psi1, r), r) / r**2 for r in (a, b)) - 2 / a) == 0
assert sp.simplify((sp.diff(psi1, a) - sp.diff(psi1, b)).subs(b, a)) == 0
line = psi1.subs({a: sg + xs / 2, b: sg - xs / 2})
assert sp.simplify(sp.diff(line, xs, 3).subs(xs, 0) / 6 + 1 / (12 * sg**2)) == 0
# Fourier tail of |x|^3 exp(-x^2); the next term is 20/q^2 relative
xq, wq = panels(7.0, 100); qv = 100.0
tail = qv**4 * 2 * np.sum(wq * xq**3 * np.exp(-xq**2) * np.cos(qv * xq))
print(f'q^4 * FT[|x|^3 exp(-x^2)] at q = {qv:.0f}: {tail:.4f} (dimensionless)')
assert abs(tail / 12 - 1) < 5e-3
# single orbital, and quadrature of the smooth kernel between 1s densities
assert abs(ci(2, 1.6875, 1, W_kink) - (1.6875**2 - 4 * 1.6875 + 5 * 1.6875 / 8)) < 1e-11
rr, wr = panels(25.0, 20); rho = 4 * rr**2 * np.exp(-2 * rr) * wr
assert abs(chi[0]**2 @ W_smooth @ chi[0]**2 - rho @ (2 / np.add.outer(rr, rr)) @ rho) < 1e-8

E, Tk, u = reference(2, 40, 20, 2.4)
E2 = reference(2, 50, 24, 2.8)[0]
print(f'He s-limit E = {E*EH:.8f} eV = {E:.10f} hartree; virial <T>/(-E) = {-Tk/E:.10f}')
assert abs(E + 2.879029) < 5e-7 and abs(E - E2) < 2e-11 and abs(Tk + E) < 1e-8
print(f'(s,t) basis: beta = {2.4/A0:.4f} 1/A, reference size 40 x 20')
for ns, nt in [(4, 3), (6, 4), (10, 6), (16, 10)]:
    err = reference(2, ns, nt, 2.4)[0] - E
    print(f'  {ns} x {nt} = {ns*nt} functions: error {err*EH:.3e} eV')
    assert err > -1e-11
err_st = err
# one-sided Taylor coefficients in x at fixed sig, by a contour integral
for sA in (0.25, 0.5, 1.0):
    s0 = sA / A0; rad = 0.05 * s0; xc = rad * np.exp(2j * np.pi * np.arange(32) / 32)
    ck = (np.fft.fft(u(s0 + xc / 2, s0 - xc / 2)) / 32).real[:4] / rad ** np.arange(4)
    print(f'sig = {sA:.2f} A: |u| = {abs(ck[0])/A0:.5f} 1/A, c1/c0 = {ck[1]/ck[0]/A0:.1e} 1/A, '
          f'c3/c0 = {ck[3]/ck[0]/A0**3:.5f}, formula {-1/(12*s0**2)/A0**3:.5f} 1/A^3')
    assert abs(ck[1] / ck[0]) < 1e-4 and abs(-12 * s0**2 * ck[3] / ck[0] - 1) < 1e-2

Ns = np.array([24, 32, 40, 56, 72, 90, 108, 128]); nu = Ns + 0.5; hh = nu ** -0.5
EN7, TN7, uN7 = reference(7, 40, 20, 8.4)
assert abs(TN7 + EN7) < 1e-7
print(f'N5+ s-limit E = {EN7*EH:.6f} eV = {EN7:.8f} hartree')
for name, Z, zeta, Er, uf in [('He', 2, 2.0, E, u), ('He', 2, 3.0, E, u), ('N5+', 7, 7.0, EN7, uN7)]:
    yy, ww = panels(np.sqrt(40.0 / Z), 20); r = yy * yy
    J = np.sum(ww * 2 * yy * uf(r, r) ** 2 * r ** -1.5)
    C0 = J / (5 * np.pi * (2 * zeta) ** 2.5)
    En = np.array([ci(Z, zeta, N, W_kink) for N in Ns]); err = En - Er
    fit = np.polyfit(hh, err * nu**2.5, 3)
    M = np.array([nu**2.5, hh**0, hh, hh**2, hh**3]).T; sc = np.linalg.norm(M, axis=0)
    Einf = En[-1] + (np.linalg.lstsq(M / sc, (En - En[-1]) * nu**2.5, rcond=None)[0] / sc)[0]
    slope = np.log(err[-4] / err[-1]) / np.log(nu[-1] / nu[-4])
    print(f'{name}, zeta = {zeta/A0:.4f} 1/A: J = {J/A0**2.5:.5f} A^(-5/2), '
          f'J/(2 zeta)^(5/2) = {J/(2*zeta)**2.5:.6f}')
    print(f'  C0 formula {C0*EH:.5f} eV, fitted {fit[3]*EH:.5f} eV, cubic-fit C1 (sensitive to fit order) = {fit[2]*EH:.4f} eV')
    print(f'  exponent N = 72..128: {slope:.3f}; CI-only extrapolation minus reference {(Einf-Er)*EH:.1e} eV')
    assert np.all(err > 0) and np.all(np.diff(err) < 0)
    assert abs(fit[3] / C0 - 1) < 0.05 and abs(slope - 2.5) < 0.3 and abs(Einf - Er) < 1e-9
    if (Z, zeta) == (2, 2.0):
        for N, v, e in zip(Ns, nu, err):
            print(f'  N = {N}: error {e*EH:.4e} eV, leading law {C0*v**-2.5*EH:.4e} eV, '
                  f'error*nu^2.5 {e*v**2.5*EH:.5f} eV')
        grid = np.arange(24, 129) + 0.5
        need = grid[np.argmax(np.polyval(fit, grid**-0.5) * grid**-2.5 * EH < 1e-6)] - 0.5
        print(f'  1e-6 eV accuracy: leading law nu = {(C0*EH/1e-6)**0.4:.1f}, fitted series N = {need:.0f}')
        print(f'  CI-only extrapolated E = {Einf*EH:.7f} eV = {Einf:.9f} hartree')

# control without the kink, measured against its own largest basis
Es = ci(2, 2.0, NMAX, W_smooth); ek, es = {}, {}
print(f'control 2/(r1+r2), Z = 2, same orbitals: E(N = {NMAX}) = {Es*EH:.6f} eV')
for N in (8, 16, 32):
    ek[N], es[N] = ci(2, 2.0, N, W_kink) - E, ci(2, 2.0, N, W_smooth) - Es
    print(f'  N = {N} ({N*(N+1)//2} configurations): kink {ek[N]*EH:.3e} eV, smooth {es[N]*EH:.3e} eV')
print(f'  error ratio N = 16 to 32: kink {ek[16]/ek[32]:.2f}, smooth {es[16]/max(es[32],1e-14):.1f}')
assert es[16] < ek[16] / 30 and es[32] < es[16] / 12 and ek[32] > ek[16] / 9
assert err_st < ek[32] / 100
print('every check passed')
```

Running it gives:

```
hartree = 27.211386 eV, bohr = 0.529177 A
q^4 * FT[|x|^3 exp(-x^2)] at q = 100: 12.0241 (dimensionless)
He s-limit E = -78.34236380 eV = -2.8790287673 hartree; virial <T>/(-E) = 1.0000000000
(s,t) basis: beta = 4.5353 1/A, reference size 40 x 20
  4 x 3 = 12 functions: error 1.847e+00 eV
  6 x 4 = 24 functions: error 2.835e-01 eV
  10 x 6 = 60 functions: error 3.675e-03 eV
  16 x 10 = 160 functions: error 1.765e-07 eV
sig = 0.25 A: |u| = 1.48715 1/A, c1/c0 = 1.3e-12 1/A, c3/c0 = -2.51963, formula -2.51963 1/A^3
sig = 0.50 A: |u| = 1.23127 1/A, c1/c0 = 1.5e-11 1/A, c3/c0 = -0.62991, formula -0.62991 1/A^3
sig = 1.00 A: |u| = 0.21092 1/A, c1/c0 = 1.6e-11 1/A, c3/c0 = -0.15748, formula -0.15748 1/A^3
N5+ s-limit E = -1217.740720 eV = -44.75114606 hartree
He, zeta = 3.7795 1/A: J = 6.18340 A^(-5/2), J/(2 zeta)^(5/2) = 0.039362
  C0 formula 0.06819 eV, fitted 0.06710 eV, cubic-fit C1 (sensitive to fit order) = 0.1801 eV
  exponent N = 72..128: 2.640; CI-only extrapolation minus reference 5.0e-10 eV
  N = 24: error 4.0072e-05 eV, leading law 2.2951e-05 eV, error*nu^2.5 0.11906 eV
  N = 32: error 1.8085e-05 eV, leading law 1.1324e-05 eV, error*nu^2.5 0.10890 eV
  N = 40: error 9.8441e-06 eV, leading law 6.5324e-06 eV, error*nu^2.5 0.10276 eV
  N = 56: error 3.9817e-06 eV, leading law 2.8418e-06 eV, error*nu^2.5 0.09554 eV
  N = 72: error 2.0409e-06 eV, leading law 1.5236e-06 eV, error*nu^2.5 0.09134 eV
  N = 90: error 1.1326e-06 eV, leading law 8.7516e-07 eV, error*nu^2.5 0.08825 eV
  N = 108: error 7.0201e-07 eV, leading law 5.5608e-07 eV, error*nu^2.5 0.08608 eV
  N = 128: error 4.5042e-07 eV, leading law 3.6429e-07 eV, error*nu^2.5 0.08431 eV
  1e-6 eV accuracy: leading law nu = 85.8, fitted series N = 95
  CI-only extrapolated E = -78.3423638 eV = -2.879028767 hartree
He, zeta = 5.6692 1/A: J = 6.18340 A^(-5/2), J/(2 zeta)^(5/2) = 0.014284
  C0 formula 0.02474 eV, fitted 0.02453 eV, cubic-fit C1 (sensitive to fit order) = 0.0502 eV
  exponent N = 72..128: 2.617; CI-only extrapolation minus reference 9.9e-11 eV
N5+, zeta = 13.2281 1/A: J = 225.88928 A^(-5/2), J/(2 zeta)^(5/2) = 0.062745
  C0 formula 0.10869 eV, fitted 0.10572 eV, cubic-fit C1 (sensitive to fit order) = 0.3394 eV
  exponent N = 72..128: 2.656; CI-only extrapolation minus reference 1.4e-09 eV
control 2/(r1+r2), Z = 2, same orbitals: E(N = 128) = -70.377782 eV
  N = 8 (36 configurations): kink 9.958e-04 eV, smooth 8.309e-05 eV
  N = 16 (136 configurations): kink 1.264e-04 eV, smooth 1.909e-06 eV
  N = 32 (528 configurations): kink 1.808e-05 eV, smooth 3.774e-08 eV
  error ratio N = 16 to 32: kink 6.99, smooth 50.6
every check passed
```
